# Holstein-Primakoff theory of the square-lattice Heisenberg antiferromagnet: a numerical check

```python
"""Holstein-Primakoff theory of the nearest-neighbour Heisenberg antiferromagnet.
Result under test (square lattice, coupling J>0, spin S, hbar=1):
  moment   m = S - Delta,  Delta = (<1/eps> - 1)/2 = 0.197
  energy   e = -2 J (S + r/2)^2 per site,  r = 1 - <eps>
  magnons  omega = 4 J S Z eps,  Z = 1 + r/(2S) = 1.158 for S = 1/2
with gamma = (cos kx + cos ky)/2, eps = sqrt(1-gamma^2), <> = zone average.
In one dimension (gamma = cos k) Delta diverges logarithmically.
A staggered field of strength h*S (h in units of J) regulates the theory;
eta = h/z, with z the number of neighbours.
"""
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh
from scipy.special import ellipe, ellipk, ellipkm1


def heisenberg_sector(spin, bonds, signs, total_sz, field):
    """Exact Hamiltonian (J=1) at fixed total S^z, and staggered S^z per site."""
    sites = len(signs)
    dim = int(round(2 * spin + 1))
    powers = dim ** np.arange(sites)
    codes = np.arange(dim ** sites)
    digits = (codes[:, None] // powers) % dim
    keep = digits.sum(axis=1) == int(round(sites * spin + total_sz))
    codes, m = codes[keep], digits[keep] - spin
    staggered = m @ signs
    diagonal = -field * staggered
    rows, cols, vals = [], [], []
    for i, j in bonds:
        diagonal = diagonal + m[:, i] * m[:, j]
        raise_i = spin * (spin + 1) - m[:, i] * (m[:, i] + 1)
        lower_j = spin * (spin + 1) - m[:, j] * (m[:, j] - 1)
        ok = np.flatnonzero(raise_i * lower_j > 1e-9)
        rows.append(np.searchsorted(codes, codes[ok] + powers[i] - powers[j]))
        cols.append(ok)
        vals.append(0.5 * np.sqrt(raise_i[ok] * lower_j[ok]))
    size = len(codes)
    flip = sparse.csr_matrix(
        (np.concatenate(vals), (np.concatenate(rows), np.concatenate(cols))),
        shape=(size, size))
    return (flip + flip.T + sparse.diags(diagonal)).tocsr(), staggered / sites


def lowest(matrix, count):
    start = np.random.default_rng(7).normal(size=matrix.shape[0])
    values, vectors = eigsh(matrix, k=count, which="SA", v0=start)
    order = np.argsort(values)
    return values[order], vectors[:, order]


def vacuum_averages(gamma, z, h):
    """Linear spin-wave frequencies (per S), n=<a+a>, g=<ab> on a bond."""
    w = np.sqrt((z + h) ** 2 - (z * gamma) ** 2)
    n = 0.5 * (np.mean((z + h) / w) - 1)
    g = -0.5 * np.mean(z * gamma ** 2 / w)
    return w, n, g


# ---- zone averages: elliptic integrals against direct lattice sums ----
half_pi = np.pi / 2
mean_inv = quad(lambda u: ellipkm1(np.sin(u) ** 2), 0, half_pi,
                epsabs=1e-11, limit=200)[0] / half_pi ** 2
mean_eps = quad(lambda u: ellipe(np.cos(u) ** 2), 0, half_pi,
                epsabs=1e-11, limit=200)[0] / half_pi ** 2
delta = 0.5 * (mean_inv - 1)
r = 1 - mean_eps


def shifted_gamma(length):
    c = np.cos(2 * np.pi * (np.arange(length) + 0.5) / length)
    return 0.5 * (c[:, None] + c[None, :])


def lattice_sums(length):
    eps = np.sqrt(1 - shifted_gamma(length) ** 2)
    return 0.5 * (np.mean(1 / eps) - 1), 1 - np.mean(eps)


sum_small, sum_large = lattice_sums(300), lattice_sums(600)
delta_sum = 2 * sum_large[0] - sum_small[0]  # removes the 1/L error
assert abs(delta_sum - delta) < 1e-5
assert abs(sum_large[1] - r) < 1e-6
assert round(delta, 3) == 0.197

S = 0.5
Z = 1 + r / (2 * S)
assert round(Z, 3) == 1.158
e_classical = -2 * S ** 2
e_linear = -2 * (S ** 2 + r * S)
e_second = -2 * (S + r / 2) ** 2

# ---- small-k velocity from the bosonic equations of motion ----
velocity_J = 2 * np.sqrt(2) * S * Z
for direction in ((1.0, 0.0), (np.sqrt(0.5), np.sqrt(0.5))):
    k = 1e-3
    gam = 0.5 * sum(np.cos(k * d) for d in direction)
    motion = 4 * (S + r / 2) * np.array([[1, gam], [-gam, -1]])
    omega = np.max(np.linalg.eigvals(motion).real)
    assert abs(omega / k / velocity_J - 1) < 1e-5

# ---- exact rings of six spins in a staggered field, extrapolated in 1/S ----
ring, z1, h = 6, 2, 1.0
ring_bonds = [(i, (i + 1) % ring) for i in range(ring)]
ring_signs = np.array([1, -1] * 3)
ring_gamma = np.cos(2 * np.pi * np.arange(ring) / ring)
w_ring, n_ring, g_ring = vacuum_averages(ring_gamma, z1, h)
n_bonds = ring * z1 / 2


def quartic_energy(field):
    _, n, g = vacuum_averages(ring_gamma, z1, field)
    return -n_bonds * (n + g) ** 2


e0_ring = -n_bonds - h * ring
e1_ring = 0.5 * ring * np.mean(w_ring - (z1 + h))
w_bare, w_shift = [], []
for gam in (1.0, 0.5):
    bare = np.sqrt((z1 + h) ** 2 - (z1 * gam) ** 2)
    w_bare.append(bare)
    w_shift.append(-(n_ring + g_ring) * z1 * (z1 + h - z1 * gam ** 2) / bare)
moment_slope = (quartic_energy(h + 1e-4) - quartic_energy(h - 1e-4)) / 2e-4 / ring

spins = np.array([2.0, 2.5, 3.0, 3.5, 4.0])
data = []
for s in spins:
    H0, stag = heisenberg_sector(s, ring_bonds, ring_signs, 0, h * s)
    E0, ground = lowest(H0, 1)
    H1, _ = heisenberg_sector(s, ring_bonds, ring_signs, 1, h * s)
    E1, _ = lowest(H1, 3)
    data.append([E0[0] - s ** 2 * e0_ring - s * e1_ring,
                 E1[0] - E0[0] - s * w_bare[0],
                 E1[1] - E0[0] - s * w_bare[1],
                 s - np.sum(ground[:, 0] ** 2 * stag)])
fits = np.polyfit(1 / spins, np.array(data), len(spins) - 1)
e2_exact, shift1_exact, shift2_exact, n_exact = fits[-1]
slope_exact = fits[-2][3]
# tolerances: remainder of the truncated 1/S extrapolation
assert abs(e2_exact / quartic_energy(h) - 1) < 0.02
assert abs(shift1_exact / w_shift[0] - 1) < 0.02
assert abs(shift2_exact / w_shift[1] - 1) < 0.02
assert abs(n_exact / n_ring - 1) < 0.02
assert abs(slope_exact / moment_slope - 1) < 0.10

# ---- square lattice: 1/S moment correction vanishes as the field goes to 0 ----
gamma_grid = shifted_gamma(1000)


def n_plus_g(eta):
    _, n, g = vacuum_averages(gamma_grid, 4, 4 * eta)
    return n + g


secants = [(n_plus_g(eta) - n_plus_g(0.0)) / eta for eta in (1e-2, 1e-4)]
predicted = 2 / 3 * np.sqrt(1e-4 / 2) / np.pi
assert abs(secants[1] / predicted - 1) < 0.10  # next term is of order sqrt(eta)
assert secants[1] < 0.2 * secants[0]

# ---- spin-1/2 torus of 4 x 4 sites: exact energy and spin-wave formulas ----
# torus_second leaves out the zero-mode term of a finite cluster without a field,
# +z*J/(2*N^2) per site for N sites, so it is not the full order-S^0 energy and
# does not measure the accuracy of the series at small S.
side = 4
torus_bonds, torus_signs = [], []
for x in range(side):
    for y in range(side):
        here = side * x + y
        torus_bonds.append((here, side * ((x + 1) % side) + y))
        torus_bonds.append((here, side * x + (y + 1) % side))
        torus_signs.append((-1) ** (x + y))
H_torus, _ = heisenberg_sector(0.5, torus_bonds, np.array(torus_signs), 0, 0.0)
torus_exact = lowest(H_torus, 1)[0][0] / side ** 2
ck = np.cos(2 * np.pi * np.arange(side) / side)
torus_gamma = 0.5 * (ck[:, None] + ck[None, :])
r_torus = 1 - np.mean(np.sqrt(np.maximum(0, 1 - torus_gamma ** 2)))
torus_linear = -2 * (S ** 2 + r_torus * S)
torus_second = -2 * (S + r_torus / 2) ** 2
assert abs(torus_second / torus_exact - 1) < 0.02

# ---- one dimension: logarithmic divergence ----


def chain_delta_field(eta):
    complementary = 1 - 1 / (1 + eta) ** 2
    return ellipkm1(complementary) / np.pi - 0.5


for eta in (0.3, 0.01):
    direct = quad(lambda k: (1 + eta) / np.sqrt((1 + eta) ** 2 - np.cos(k) ** 2),
                  0, half_pi, limit=200)[0] / half_pi
    assert abs(0.5 * (direct - 1) - chain_delta_field(eta)) < 1e-8
    assert abs(ellipk(1 / (1 + eta) ** 2) / np.pi - 0.5
               - chain_delta_field(eta)) < 1e-10
log_law = np.log(8 / 1e-6) / (2 * np.pi) - 0.5
assert abs(chain_delta_field(1e-6) - log_law) < 1e-5


def chain_delta_length(length):
    """Finite periodic chain; the two zero modes k=0 and k=pi are left out."""
    k = 2 * np.pi * np.arange(1, length // 2) / length
    return np.sum(1 / np.sin(k) - 1) / length


lengths = (100, 1000, 10000)
chain_values = [chain_delta_length(L) for L in lengths]
log_slope = (chain_values[2] - chain_values[1]) / np.log(10)
assert abs(log_slope * np.pi - 1) < 2e-3
eta_star = brentq(lambda eta: chain_delta_field(eta) - S, 1e-6, 1.0)
r_chain = 1 - quad(np.sin, 0, np.pi)[0] / np.pi
assert abs(r_chain - (1 - 2 / np.pi)) < 1e-10

# ---- worked example ----
J_eV, a_angstrom = 0.1, 4.0
velocity = velocity_J * J_eV * a_angstrom
velocity_SI = velocity * constants.e * constants.angstrom / constants.hbar

print("SQUARE LATTICE")
print(f"<1/eps> = {mean_inv:.6f}")
print(f"<eps> = {mean_eps:.6f}")
print(f"r = 1-<eps> = {r:.6f}")
print(f"moment reduction Delta = {delta:.6f}")
print(f"Delta from extrapolated lattice sums = {delta_sum:.6f}")
print(f"moment for S=1/2 = {S - delta:.4f}")
print(f"moment as fraction of S=1/2 = {(S - delta) / S:.4f}")
print(f"velocity factor Z for S=1/2 = {Z:.6f}")
print(f"energy/site, classical = {e_classical:.4f} J")
print(f"energy/site, linear theory = {e_linear:.5f} J")
print(f"energy/site, with quartic term = {e_second:.5f} J")
print(f"bare velocity, S=1/2 = {velocity_J / Z:.5f} J a")
print(f"corrected velocity, S=1/2 = {velocity_J:.5f} J a")
print(f"secant of n+g, eta=1e-2 = {secants[0]:.5f}")
print(f"secant of n+g, eta=1e-4 = {secants[1]:.5f}")
print("SIX-SITE RING, h=1: theory | exact, extrapolated in 1/S")
print(f"order-S^0 energy (J) = {quartic_energy(h):.5f} | {e2_exact:.5f}")
print(f"magnon shift gamma=1 (J) = {w_shift[0]:.5f} | {shift1_exact:.5f}")
print(f"magnon shift gamma=1/2 (J) = {w_shift[1]:.5f} | {shift2_exact:.5f}")
print(f"moment reduction = {n_ring:.5f} | {n_exact:.5f}")
print(f"its 1/S coefficient = {moment_slope:.5f} | {slope_exact:.5f}")
print("4x4 TORUS, S=1/2, energy per site")
print(f"exact diagonalization = {torus_exact:.5f} J")
print(f"linear theory, same torus = {torus_linear:.5f} J")
print(f"quartic formula without zero-mode term, same torus = {torus_second:.5f} J")
print("CHAIN")
for L, value in zip(lengths, chain_values):
    print(f"Delta, L={L} sites = {value:.4f}")
print(f"growth per unit ln L = {log_slope:.5f}")
print(f"1/pi = {1 / np.pi:.5f}")
print(f"eta at which Delta=1/2 = {eta_star:.5f}")
print(f"log-law estimate of that eta = {8 * np.exp(-2 * np.pi):.5f}")
print(f"r of the chain = {r_chain:.5f}")
print(f"chain energy/site, linear, S=1/2 = {-(S**2 + r_chain * S):.5f} J")
print("WORKED EXAMPLE, S=1/2")
print(f"J = {J_eV:.3f} eV")
print(f"a = {a_angstrom:.3f} angstrom")
print(f"energy/site with quartic term = {e_second * J_eV:.5f} eV")
print(f"top of magnon band, bare = {4 * S * J_eV:.4f} eV")
print(f"top of magnon band, corrected = {4 * S * Z * J_eV:.4f} eV")
print(f"hbar*velocity, bare = {velocity / Z:.4f} eV angstrom")
print(f"hbar*velocity, corrected = {velocity:.4f} eV angstrom")
print(f"velocity, corrected = {velocity_SI:.4e} m/s")
print("ALL CHECKS PASSED")
```

It prints:

```
SQUARE LATTICE
<1/eps> = 1.393204
<eps> = 0.842053
r = 1-<eps> = 0.157947
moment reduction Delta = 0.196602
Delta from extrapolated lattice sums = 0.196602
moment for S=1/2 = 0.3034
moment as fraction of S=1/2 = 0.6068
velocity factor Z for S=1/2 = 1.157947
energy/site, classical = -0.5000 J
energy/site, linear theory = -0.65795 J
energy/site, with quartic term = -0.67042 J
bare velocity, S=1/2 = 1.41421 J a
corrected velocity, S=1/2 = 1.63758 J a
secant of n+g, eta=1e-2 = 0.01297
secant of n+g, eta=1e-4 = 0.00148
SIX-SITE RING, h=1: theory | exact, extrapolated in 1/S
order-S^0 energy (J) = -0.10271 | -0.10271
magnon shift gamma=1 (J) = 0.11702 | 0.11702
magnon shift gamma=1/2 (J) = 0.23129 | 0.23129
moment reduction = 0.07716 | 0.07716
its 1/S coefficient = 0.00973 | 0.00973
4x4 TORUS, S=1/2, energy per site
exact diagonalization = -0.70178 J
linear theory, same torus = -0.69199 J
quartic formula without zero-mode term, same torus = -0.71042 J
CHAIN
Delta, L=100 sites = 0.7952
Delta, L=1000 sites = 1.5192
Delta, L=10000 sites = 2.2512
growth per unit ln L = 0.31792
1/pi = 0.31831
eta at which Delta=1/2 = 0.01581
log-law estimate of that eta = 0.01494
r of the chain = 0.36338
chain energy/site, linear, S=1/2 = -0.43169 J
WORKED EXAMPLE, S=1/2
J = 0.100 eV
a = 4.000 angstrom
energy/site with quartic term = -0.06704 eV
top of magnon band, bare = 0.2000 eV
top of magnon band, corrected = 0.2316 eV
hbar*velocity, bare = 0.5657 eV angstrom
hbar*velocity, corrected = 0.6550 eV angstrom
velocity, corrected = 9.9517e+04 m/s
ALL CHECKS PASSED
```
